# Collapse field of a bubble domain in a uniaxial ferroelectric plate

## Scaling and assumptions

A plate of thickness $h$ has polarization $+P$ along its normal $z$, except in a circular cylinder of diameter $d=2R$, where it is $-P$. The cylinder runs through the plate. The wall energy per area is $\gamma$, the permittivity is $\epsilon$, and a bias field $E$ along $+z$ favours the matrix. The combination

$$l=\frac{\gamma\epsilon}{P^2} \tag{1}$$

is a length, and $P/\epsilon$ is a field. The problem therefore has three dimensionless variables,

$$x=\frac dh,\qquad \lambda=\frac lh,\qquad e=\frac{\epsilon E}{P}, \tag{2}$$

and a collapse point, if there is one, must have the form

$$E_{\rm col}=\frac P\epsilon\,e_c(\lambda),\qquad d_c=h\,x_c(\lambda). \tag{3}$$

Dimensions also fix the form of the force balance. The wall energy is linear in $R$ and gives a constant force; the bias energy is proportional to $R^2$ and gives a force linear in $R$; the energy of the polarization charges is $P^2h^3/\epsilon$ times a function of $x$. In suitable units equilibrium must read $\lambda+ex=F(x)$, and the task is to find $F$.

The assumptions are these. The magnitude $P$ is rigid, and every other response is linear and isotropic with permittivity $\epsilon$. The surroundings have the same $\epsilon$. This is the counterpart of the magnetic plate, whose background permeability is the same inside and outside; an isotropic permittivity of the plate alone would not suffice. No mobile charge screens the bubble, and the wall is thin, vertical and free of pinning. Only changes of radius are considered, not elliptical distortions.

A uniformly polarized plate carries face charges $\pm P$ and has the internal field $-P/\epsilon$. I define $E$ by writing the field in the matrix far from the bubble as

$$E_m=E-\frac P\epsilon . \tag{4}$$

The bias may come from distant electrodes held at fixed charge, or from immobile, uniform face charges $\mp\epsilon E$ that partly compensate the polarization charge. Both add the same uniform field inside the plate.

## Energy of the bubble

The bubble state is the uniform plate plus an added polarization $-2P$ in the cylinder. Relative to the uniform plate its energy has three parts. The wall costs $2\pi Rh\gamma$. The added dipole moment $-2P\pi R^2h$ in the field $E_m$ has energy $+2P\pi R^2hE_m$. The added polarization also has a self-energy: it places a disk of charge density $-2P$ on the top face and one of $+2P$ on the bottom face. Thus

$$U=2\pi Rh\gamma+2P\pi R^2h\left(E-\frac P\epsilon\right)+U_s . \tag{5}$$

For $U_s$, note that a disk of unit density has the two-dimensional Fourier transform $2\pi RJ_1(kR)/k$, and that a charge sheet varying as $e^{i\mathbf k\cdot\mathbf r}$ produces the potential factor $e^{-k|z|}/(2\epsilon k)$. The energy is half the charge times the potential. It contains two equal self terms and two equal cross terms of opposite sign:

$$U_s=\frac{(2P)^2}{2}\int\!\frac{d^2k}{(2\pi)^2}\left[\frac{2\pi RJ_1(kR)}{k}\right]^2\frac{2(1-e^{-kh})}{2\epsilon k}. \tag{6}$$

With $d^2k=2\pi k\,dk$ this becomes

$$U_s=\frac{4\pi P^2R^2}{\epsilon}\int_0^\infty J_1^2(kR)\,\frac{1-e^{-kh}}{k^2}\,dk. \tag{7}$$

Since $d[RJ_1(kR)]/dR=kRJ_0(kR)$, the derivative of $R^2J_1^2$ is $2kR^2J_0J_1$, and

$$\frac{dU_s}{dR}=\frac{8\pi P^2R^2}{\epsilon}\,I,\qquad I=\int_0^\infty J_0(kR)J_1(kR)\frac{1-e^{-kh}}{k}\,dk. \tag{8}$$

Differentiate (5), use $R=xh/2$, and take out $2\pi P^2h^2/\epsilon$. The wall term $2\pi h\gamma$ leaves $\lambda$, the field term $4\pi PRh(E-P/\epsilon)$ leaves $x(e-1)$, and (8) leaves $x^2I$. Hence

$$\frac{dU}{dR}=\frac{2\pi P^2h^2}{\epsilon}\,[\lambda+ex-F(x)],\qquad F(x)=x-x^2I. \tag{9}$$

## The force function in closed form

Take two points on a circle of radius $R$, separated by the angle $\theta$ and hence by the distance $2R\sin(\theta/2)$. The function $J_0(k|\mathbf a-\mathbf b|)$ is the average of $e^{i\mathbf k\cdot(\mathbf a-\mathbf b)}$ over directions of $\mathbf k$. Averaging also over the direction of $\mathbf b$ factorizes it into $J_0(ka)J_0(kb)$. With $a=b=R$, $t=kR$ and $\theta=2\varphi$,

$$J_0^2(t)=\frac2\pi\int_0^{\pi/2}J_0(2t\sin\varphi)\,d\varphi . \tag{10}$$

Differentiation with $J_0'=-J_1$, and division by $-2$, give

$$J_0(t)J_1(t)=\frac2\pi\int_0^{\pi/2}\sin\varphi\,J_1(2t\sin\varphi)\,d\varphi. \tag{11}$$

The remaining integral over $k$ is $G(h)=\int_0^\infty J_1(ak)(1-e^{-kh})\,dk/k$. Its derivative follows by parts, with $J_1(ak)=-a^{-1}dJ_0(ak)/dk$ and $\int_0^\infty J_0(ak)e^{-kh}dk=(a^2+h^2)^{-1/2}$:

$$G'(h)=\int_0^\infty J_1(ak)e^{-kh}dk=\frac1a\left[1-\frac{h}{\sqrt{a^2+h^2}}\right]. \tag{12}$$

Because $G(0)=0$, integration gives $G=1+(h-\sqrt{a^2+h^2})/a$. Insert (11) in (8) and set $a=d\sin\varphi$:

$$I=\frac2\pi\int_0^{\pi/2}\left[\sin\varphi+\frac{1-\sqrt{1+x^2\sin^2\varphi}}{x}\right]d\varphi
=\frac2\pi\left[1+\frac{\pi}{2x}-\frac{\mathcal E}{x}\right]. \tag{13}$$

Here $\mathcal E$ and, for later use, $\mathcal K$ are complete elliptic integrals of parameter $-x^2$:

$$\mathcal E=\int_0^{\pi/2}\!\!\sqrt{1+x^2\sin^2\varphi}\,d\varphi,\qquad
\mathcal K=\int_0^{\pi/2}\!\!\frac{d\varphi}{\sqrt{1+x^2\sin^2\varphi}}. \tag{14}$$

In $F=x-x^2I$ the term linear in $x$ cancels, and the equilibrium condition is

$$\boxed{\lambda+ex=F(x),\qquad F(x)=\frac{2x}{\pi}\,(\mathcal E-x).} \tag{15}$$

This is Thiele's balance with $4\pi M$ (Gaussian units) replaced by $P/\epsilon$, and with the magnetic characteristic length replaced by (1).

## Stability and collapse

From (14),

$$\frac{d\mathcal E}{dx}=\int_0^{\pi/2}\frac{x\sin^2\varphi}{\sqrt{1+x^2\sin^2\varphi}}\,d\varphi=\frac{\mathcal E-\mathcal K}{x}, \tag{16}$$

because $x^2\sin^2\varphi=(1+x^2\sin^2\varphi)-1$. Therefore

$$F'=\frac2\pi\left[\mathcal E-x+(\mathcal E-\mathcal K)-x\right]=\frac2\pi(2\mathcal E-\mathcal K-2x). \tag{17}$$

The number of equilibria depends on the curvature of $F$. Differentiating $x\sqrt{1+x^2\sin^2\varphi}$ twice under the integral, with $u=x\sin\varphi$, gives

$$F''=\frac2\pi\left[\int_0^{\pi/2}\sin\varphi\;g(u)\,d\varphi-2\right],\qquad g(u)=\frac{3u+2u^3}{(1+u^2)^{3/2}}. \tag{18}$$

Now $(3u+2u^3)^2=9u^2+12u^4+4u^6$ is smaller than $4(1+u^2)^3=4+12u^2+12u^4+4u^6$, so $g<2$. Since $\int_0^{\pi/2}\sin\varphi\,d\varphi=1$, it follows that $F''<0$ for all $x>0$.

A straight line meets a concave curve at most twice. For small positive $e$ the line $\lambda+ex$ starts above $F$, passes below it and emerges again. By (9), $U$ rises with $R$ where the line lies above the curve. The smaller root is therefore a maximum of $U$, the barrier against collapse, and the larger root is a minimum, a bubble stable against changes of radius. For $e\le0$ there is one root, a maximum, and a bubble larger than this expands without limit.

As $e$ increases the two roots approach each other and merge when the line is tangent to the curve, $e=F'$ and $\lambda=F-xF'$. With (15) and (17),

$$\boxed{\lambda=\frac{2x_c}{\pi}(\mathcal K-\mathcal E+x_c),\qquad
E_{\rm col}=\frac P\epsilon\,\frac2\pi(2\mathcal E-\mathcal K-2x_c),} \tag{19}$$

with both integrals taken at $x_c$. The derivative of $F-xF'$ is $-xF''>0$. This function thus rises steadily from zero, and by (25) below it grows without bound, so each $\lambda$ has one collapse point. Above $E_{\rm col}$ no radius is stationary and the bubble shrinks to nothing.

These formulas were compared with energies computed directly from Coulomb's law for the two disks. For $\lambda=0.01$, 0.1 and 0.5, the energy as a function of radius has a minimum at $0.995\,E_{\rm col}$ and none at $1.005\,E_{\rm col}$.

## Thick and thin plates

**Thick plate, $\lambda\ll1$.** Expanding the root in (14) gives $\mathcal E=\frac\pi2(1+x^2/4+\dots)$, hence

$$F=x-\frac{2x^2}{\pi}+\frac{x^3}{4}+\dots,\qquad F-xF'=\frac{2x^2}{\pi}-\frac{x^3}{2}+\dots \tag{20}$$

Setting the second expression equal to $\lambda$ gives $x_c=x_0(1+\pi x_0/8)$ with $x_0=\sqrt{\pi\lambda/2}$. In $e_c=1-4x_c/\pi+3x_c^2/4$ the terms in $x_0^2$ combine as $-\frac12+\frac34=\frac14$, so

$$e_c\simeq1-\sqrt{\frac{8\lambda}{\pi}}+\frac{\pi\lambda}{8},\qquad d_c\simeq\sqrt{\frac{\pi lh}{2}}. \tag{21}$$

The bias at collapse then nearly cancels the depolarizing field of the matrix. What remains is a field $E_m\simeq-(P/\epsilon)\sqrt{8l/\pi h}$ that still favours the bubble.

**Elliptical stretching in a thick plate.** A minimum in radius can still be unstable in shape. Write $U_s=(P^2/\pi\epsilon)\iint f(|\mathbf a-\mathbf b|)\,d^2a\,d^2b$ over the cross-section, with $f(s)=1/s-1/\sqrt{s^2+h^2}$, and change the rim to $R+\eta\cos2\theta$. To order $\eta^2$ the area grows by $\pi\eta^2/2$ and the perimeter by $2\pi\eta^2/R$. Let $\Phi(r)$ be the integral of $f$ over the disk, seen from a point at radius $r$, and let $f_n=\int_0^{2\pi}f(2R\sin\frac\theta2)\cos n\theta\,d\theta$. In the double integral, displacing the rim in the potential of the original disk adds $\pi\eta^2(\Phi+R\Phi')$ at $r=R$, and the displaced strips interact to add $\pi\eta^2R^2f_2$. Shifting the disk shows that $\Phi'=-Rf_1$; only the difference $f_1-f_2$ is finite. Equilibrium in radius reads $\gamma h/2R+PhE_m+P^2\Phi/\pi\epsilon=0$, and with it the energy change becomes

$$\delta U=\pi\eta^2\left[\frac{3\gamma h}{2R}-\frac{P^2R^2}{\pi\epsilon}(f_1-f_2)\right].$$

For $R\ll h$ the part $1/s$ of $f$ dominates. Since $\cos\theta-\cos2\theta=2\sin\frac{3\theta}2\sin\frac\theta2$, it gives $f_1-f_2=4/(3R)$. The circular bubble is then stable against this distortion only for

$$d<3\sqrt{\frac{\pi lh}{2}},$$

three times the collapse diameter in (21). The other part of $f$ lowers $f_1-f_2$ by the fraction $3\pi x^3/32$ to leading order.

**Thin plate, $\lambda\gtrsim1$.** Here $x_c$ is large. In $\mathcal K$, split the range at an angle $\delta$ with $1/x\ll\delta\ll1$. The lower part gives $\ln(2x\delta)/x$ and the upper part $\ln(2/\delta)/x$, so

$$\mathcal K\simeq\frac{\ln4x}{x}. \tag{22}$$

Equation (16) implies $(\mathcal E/x)'=-\mathcal K/x^2$. Since $\mathcal E/x\to1$ at infinity,

$$\frac{\mathcal E}{x}\simeq1+\int_x^\infty\frac{\ln4t}{t^3}dt=1+\frac{\ln4x}{2x^2}+\frac1{4x^2}. \tag{23}$$

Consequently

$$F\simeq\frac1\pi\left(\ln4x+\frac12\right),\qquad F'\simeq\frac1{\pi x}, \tag{24}$$

$$F-xF'\simeq\frac1\pi\left(\ln4x-\frac12\right)=\lambda, \tag{25}$$

$$x_c\simeq\tfrac14e^{\pi\lambda+1/2},\qquad e_c\simeq\frac{4}{\pi}e^{-\pi\lambda-1/2}. \tag{26}$$

The collapse field of a very thin plate is exponentially small and its bubble is much wider than the plate. Equation (19) gives $e_c=0.845$, 0.542 and 0.033 for $\lambda=0.01$, 0.1 and 1.

## Other surroundings

Let the outside permittivity be $\rho\epsilon$. The charges on the two faces are opposite, so the potential is odd about the midplane. At wavenumber $k$ it is $A\sinh kz$ inside and decays as $e^{-kz}$ above the plate. The jump of displacement at $z=h/2$ for a face density $\sigma$ requires

$$\epsilon kA\left(\cosh\frac{kh}2+\rho\sinh\frac{kh}2\right)=\sigma, \tag{27}$$

so the face potential is $\sigma t/[\epsilon k(1+\rho t)]$ with $t=\tanh(kh/2)$. In the matched case it is $\sigma(1-e^{-kh})/(2\epsilon k)$. The change in (7) and (8) is therefore

$$1-e^{-kh}\;\to\;\frac{2t}{1+\rho t}. \tag{28}$$

In a thick plate $kh\gg1$ for the wavenumbers that matter, $k\sim1/R$, and the factor tends to $2/(1+\rho)$. It multiplies the quadratic term of (20). To leading order $d_c$ is then multiplied by $\sqrt{(1+\rho)/2}$ and $1-e_c$ by $\sqrt{2/(1+\rho)}$. In this limit an exterior of lower permittivity than the plate makes the disks more costly and lowers the collapse field.

Ideal metal electrodes directly on the faces, at fixed potential, correspond to $\rho\to\infty$, with $E_m$ now set by the applied voltage. The kernel vanishes and $F=x$. The root $x=\lambda/(1-e)$, which exists for $e<1$, is a maximum of $U$. There is then no equilibrium bubble and no collapse field in the present sense.

If plate and surroundings share a uniaxial permittivity, with $s^2=\epsilon_\perp/\epsilon_{\rm axis}$, the sheet potential becomes $e^{-sk|z|}/(2\epsilon_{\rm axis}sk)$. The plate acts as if its thickness were $sh$, and $I$ gains a factor $1/s$. Writing $x=sy$ turns the balance into $\lambda/s+ey=F(y)$. Hence $e_c(\lambda)$ is replaced by $e_c(\lambda/s)$, with $\lambda$ and $e$ formed from $\epsilon_{\rm axis}$.

## When rigid polarization is admissible

Just under the centre of a bubble face, the adjacent disk contributes a field $P/\epsilon$ along $+z$, and the distant disk adds to it. With $E_m$ the total is

$$E_f=E+\frac P\epsilon\left(1-\frac{h}{\sqrt{h^2+R^2}}\right). \tag{29}$$

It opposes the bubble's polarization and is at least as large as the bias. An ordinary ferroelectric with a quartic free energy has $E=(P/2\epsilon_s)(p^3-p)$, where $p$ is the polarization relative to its zero-field value and $\epsilon_s$ is its own soft response. The largest opposing field it can bear, at $p=1/\sqrt3$, is $P/(3\sqrt3\,\epsilon_s)\approx0.19\,P/\epsilon_s$. If $\epsilon\approx\epsilon_s$, a thick-plate bubble near collapse exceeds this limit under its faces several times over, and rigid $P$ is a poor assumption there.

An improper ferroelectric, whose polarization follows a structural order parameter, is a better candidate. A simple description has $P\cos\psi$ and the energy density $A\psi'^2+K_a\sin^2\psi$. In a wall the two terms are equal, so

$$\gamma=2\sqrt{AK_a}\int_0^\pi\sin\psi\,d\psi=4\sqrt{AK_a}=4K_aw,\qquad w=\sqrt{A/K_a}, \tag{30}$$

where $w$ is the half-width in $\cos\psi=-\tanh(z'/w)$, with $z'$ measured across the wall. An opposing field adds $PE_f\cos\psi$. The curvature at $\psi=0$ is $2K_a-PE_f$, and the state is locally stable for

$$E_f<\frac{2K_a}{P}=\frac{\gamma}{2wP}. \tag{31}$$

## Example: a film in the regime of hexagonal YMnO₃

Hexagonal YMnO₃ is a uniaxial improper ferroelectric. Take a 50 nm film with rough values $P=5\ \mu\mathrm{C/cm^2}$, relative permittivity 20, $\gamma=10\ \mathrm{mJ/m^2}$ and $w=0.3$ nm, clad by an oxide of similar permittivity, such as HfO₂. Then

$$l=\frac{0.010\times20\times8.854\times10^{-12}}{(0.05)^2}\ \mathrm m=0.708\ \mathrm{nm},\qquad \lambda=\frac{0.708}{50}=0.0142, \tag{32}$$

and $P/\epsilon=2.82$ MV/cm. Equation (19) gives $x_c=0.159$ and $e_c=0.816$, so

$$d_c=0.159\times50\ \mathrm{nm}=8.0\ \mathrm{nm}, \tag{33}$$

$$E_{\rm col}=0.816\times2.82\ \mathrm{MV/cm}=2.30\ \mathrm{MV/cm}=2.30\times10^8\ \mathrm{V/m}. \tag{34}$$

The series (21) also gives 0.816. The matrix field at collapse is only $-0.52$ MV/cm. Frozen face charges of $4.1\ \mu\mathrm{C/cm^2}$ would supply the whole bias.

At a bias of 2 MV/cm the minimum in radius lies at a diameter of 25.7 nm and the barrier state at 2.8 nm. The energy between them is 39 aJ, about 9400 $k_BT$ at 300 K. The diameter at the minimum thus falls from 25.7 to 8.0 nm over the last 0.3 MV/cm. The thick-plate limit for elliptical stretching is $3\sqrt{\pi lh/2}=22.4$ nm, and its correction raises it by only about 1%. The 25.7 nm bubble is therefore stable only if it is held circular; left free, it would stretch into a strip. The bubble at collapse is well below the limit.

The neglected effects, each varied alone, have the following sizes.

- **Surroundings.** With $P$ kept rigid, air instead of matched cladding gives 2.11 MV/cm and 5.8 nm. This bias would have to come from frozen face charges, since distant electrodes would need a field 20 times larger, 42 MV/cm, in the air. The thick-plate factor $\sqrt{1.05/2}=0.72$ accounts for the smaller diameter. These numbers show only the electrostatic trend. Under its face the adjacent disk now contributes $2P/[\epsilon(1+\rho)]$ instead of $P/\epsilon$, which raises the opposing field to 4.7 MV/cm, or 1.4 times the limit (31), so rigid polarization fails there.
- **Anisotropy.** A trial ratio $\epsilon_\perp/\epsilon_{\rm axis}=1.5$ at fixed $\epsilon_{\rm axis}$ gives 2.35 MV/cm.
- **Wall shape.** At the midplane of a thick plate the disks' field is weak. The outward pressure $2P|E_m|$ exceeds the wall's inward pressure $\gamma/R$ by the factor $(1-e_c)x_c/\lambda\approx2$, so the cylinder bulges. Allowing $R^2(z)=R_0^2[1+a\cos(2\pi z/h)]$, with $z=0$ at the midplane, and minimizing over $a$ at fixed volume gives $a\approx0.5$ at collapse. The radius is then about $1.2R_0$ at the midplane and $0.7R_0$ at the faces. The collapse field becomes 2.33 MV/cm. This one-term profile is only a rough guide near the faces: a profile with more terms narrows the face radius to about $0.5R_0$, lowers the mean diameter at collapse to about 7.5 nm and gives 2.34 MV/cm. The field thus rises by 0.03–0.04 MV/cm. The shape changes much more than the field. Below a mean diameter of about 6 nm a needle detached from the faces has lower energy than a domain of equal volume that spans the film, so the 2.8 nm barrier state and its barrier height belong to the vertical-wall model only.
- **Temperature.** The barrier falls to 40 $k_BT$ at 2.29 MV/cm. Thermal escape at 300 K therefore lowers the collapse field by about 0.5% on this criterion.
- **Wall width.** $w$ is 7.5% of the collapse radius, so the thin-wall approximation is fair at collapse and worse for the smaller barrier state.
- **Rigidity.** Equation (29) gives $E_f=2.31$ MV/cm, which is 0.69 of the limit (31). The bubble state is locally stable at the face centre, but the margin rests on the rough value of $w$.

A real film can depart further from the model. With distant electrodes the bias is 0.58 of a rough cladding breakdown field of 4 MV/cm. With frozen face charges the cladding far from the bubble is free of field, but just above the bubble it carries about $P/\epsilon=2.8$ MV/cm, or 0.7 of breakdown. At the rim of the bubble face the field is higher still, about 3.3 MV/cm with distant electrodes and 3.6 MV/cm with frozen charges for a wall of this width. Either is a high load for any sustained experiment. Leakage matters as well: to keep the dielectric relaxation time $\epsilon\times$(resistivity) above 1 s, the resistivity must exceed about $6\times10^{11}\ \Omega\,\mathrm{cm}$, and a leaky film would screen the bubble's charges. Ideal metal electrodes placed directly on the film, with no insulating layer between, remove the equilibrium bubble altogether, as shown above. Pinning with a uniform threshold field $E_p$ for wall motion adds the force $4\pi PRhE_p$ against shrinkage; on a rising bias this replaces $E$ by $E-E_p$ in (15) and moves collapse up to $E_{\rm col}+E_p$. In YMnO₃ the wall must also be a closed loop that is not tied to a structural vortex. There is also a limit that no purity removes. The matrix field at collapse, 0.52 MV/cm over 50 nm, is a voltage of 2.6 V, and at a bias of 2 MV/cm it is 4.1 V. Both exceed the band gap of the material, roughly 1.5–2 eV, so moving electrons from one face of the matrix to the other lowers the energy. Such transfer cuts the matrix voltage towards the gap; 1.5–2 V over 50 nm corresponds to a bias of about 2.5–2.4 MV/cm, above $E_{\rm col}$, so it would remove the field that holds the bubble open and collapse it. The model applies only while such charge transfer is slow. The value 2.3 MV/cm is thus a model value for an unscreened, weakly pinned film between thick matched dielectrics, and not a measured property of YMnO₃. The numerical output lists the values used here; its "stable diameter" means stable against changes of radius only.

## Computed values

```
Polarization P = 5.0 uC/cm2
Relative permittivity = 20
Wall energy = 10 mJ/m2
Plate thickness h = 50 nm
Characteristic length l = 0.7083 nm
lambda = l/h = 0.01417
Field unit P/eps = 2.8235 MV/cm
Collapse x_c = d/h = 0.15938
Collapse diameter = 7.969 nm
Reduced collapse field e_col = 0.81597
Collapse field E_col = 2.3039 MV/cm = 2.3039e+08 V/m
Thick-plate series for e_col = 0.81563
Equivalent frozen face charge = 4.080 uC/cm2
Matrix field at collapse = -0.5196 MV/cm
Working bias = 2.00 MV/cm, reduced 0.70834
Stable diameter at working bias = 25.696 nm
Unstable diameter at working bias = 2.752 nm
Barrier at working bias = 38.9828 aJ = 9411.7 kT at 300 K
Table: lambda 0.01, x_c 0.1324, e_col 0.84455
Table: lambda 0.03, x_c 0.2404, e_col 0.73646
Table: lambda 0.10, x_c 0.4944, e_col 0.54155
Table: lambda 0.30, x_c 1.1641, e_col 0.28266
Table: lambda 1.00, x_c 9.6369, e_col 0.03324
Air outside: E_col = 2.1060 MV/cm, diameter 5.768 nm
eps_perp/eps_axis = 1.5: E_col = 2.3525 MV/cm
Barrel relaxed: E_col = 2.332 MV/cm, amplitude a = 0.474
Barrel relaxed: mean diameter at collapse = 7.97 nm
Field where barrier is 40 kT at 300 K = 2.2927 MV/cm
Wall half-width (rough) = 0.3 nm, over collapse radius = 0.075
Opposing field under bubble face = 2.313 MV/cm
Face field / rigidity limit 2K/P = 0.694
Quartic ferroelectric limit = 0.1925 P/eps
Cladding breakdown (rough) = 4.0 MV/cm, E_col/breakdown = 0.576
Resistivity for 1 s screening time = 5.65e+11 ohm cm
```
